# What Isothermal Cabrera–Mott Thickness Data Can and Cannot Determine: test program

```python
"""Identifiability of Cabrera-Mott film growth from thickness data.

Law: dX/dt = u0 exp(-(W - q a V/X)/kT), X = film thickness.
W barrier (eV), u0 prefactor (nm/s), V potential (V), a activation distance (nm).
Parameter vector theta = (W/kT_ref, ln u0, ln V, ln a).
Result under test: for one isothermal run the matrix dX(t_i)/dtheta_j has exactly
two nonzero singular values; its null space is (1,1,0,0) and (0,0,1,-1).
Only u = u0 exp(-W/kT) and b = q a V/kT can be found. A second temperature frees
W from u0, a known added potential frees V from a.
Lengths in nm, energies in eV, times in s.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize_scalar
from scipy.special import exp1, expn

K_B = const.k / const.e              # eV/K
T_REF, T_HOT, ADDED_V = 300.0, 320.0, 0.2
CHARGE, BARRIER, PREFACTOR = 3, 1.6, 2e12
POTENTIAL, DISTANCE, START = 1.5, 0.2, 1.0
NOISE = 0.02
TIMES = np.logspace(1, 5, 25)
KT = K_B * T_REF
THETA = np.array([BARRIER / KT, math.log(PREFACTOR),
                  math.log(POTENTIAL), math.log(DISTANCE)])
TIME_SCALE = 1e-4                    # s, for the variable ln(1 + t/TIME_SCALE)


def cosine_barrier(barrier, work):
    """Barrier of a cosine potential tilted by work = force * distance."""
    g = 2 * work / (math.pi * barrier)
    return barrier * (math.sqrt(1 - g * g) + g * math.asin(g)) - work


def grow(theta, temperature=T_REF, added=0.0, curved=False, power=0, start=START):
    """Integrate forward minus backward hops; return thickness at TIMES."""
    barrier = theta[0] * KT
    distance = math.exp(theta[3])
    prefactor = math.exp(theta[1]) * (distance / DISTANCE) ** power
    work_times_x = CHARGE * distance * (math.exp(theta[2]) + added)
    kt = K_B * temperature

    def slope(s, y):
        work = work_times_x / y[0]
        if curved:
            forward = cosine_barrier(barrier, work)
            backward = forward + 2 * work
        else:
            forward, backward = barrier - work, barrier + work
        speed = prefactor * (math.exp(-forward / kt) - math.exp(-backward / kt))
        return [speed * TIME_SCALE * math.exp(s)]

    points = np.log1p(TIMES / TIME_SCALE)
    answer = solve_ivp(slope, (0.0, points[-1]), [start], method="DOP853",
                       t_eval=points, rtol=1e-12, atol=1e-13, max_step=0.5)
    assert answer.success
    return answer.y[0]


def numeric_sensitivity(step=2e-3, **run):
    """Fourth-order central differences of the integrated growth curves."""
    columns = []
    for j in range(4):
        shift = np.zeros(4)
        shift[j] = step
        near = grow(THETA + shift, **run) - grow(THETA - shift, **run)
        far = grow(THETA + 2 * shift, **run) - grow(THETA - 2 * shift, **run)
        columns.append((8 * near - far) / (12 * step))
    return np.array(columns).T


def groups(temperature=T_REF, added=0.0):
    """ln u and ln b of a run."""
    kt = K_B * temperature
    return (math.log(PREFACTOR) - BARRIER / kt,
            math.log(CHARGE * DISTANCE * (POTENTIAL + added) / kt))


def closed_thickness(ln_u, ln_b):
    """Solve u t = X E2(b/X) - X0 E2(b/X0) by Newton steps in 1/X."""
    u, b = np.exp(ln_u), np.exp(ln_b)
    target = np.log(u * TIMES + START * expn(2, b / START))
    y = np.full(np.shape(target), 1 / 1.5)
    for _ in range(12):
        e2 = expn(2, b * y)
        y = y + (np.log(e2 / y) - target) * y * e2 * np.exp(b * y)
    return 1 / y


def closed_sensitivity(x, ln_u, ln_b):
    """dX/dln u and dX/dln b."""
    u, b = np.exp(ln_u), np.exp(ln_b)
    growth = np.exp(b / x)
    return growth * u * TIMES, b * growth * (exp1(b / x) - exp1(b / START))


def singular(matrix):
    return np.linalg.svd(matrix, compute_uv=False)


def rank_of(values):
    return int(np.sum(values > 1e-7 * values[0]))


def spread(matrix, index):
    """Linearized standard deviation of an estimable parameter for given noise."""
    _, values, rows = np.linalg.svd(matrix, full_matrices=False)
    r = rank_of(values)
    return NOISE * math.sqrt(np.sum((rows[:r, index] / values[:r]) ** 2))


# closed solution and sensitivities against direct integration, three runs
runs = {"base": {}, "hot": {"temperature": T_HOT}, "added": {"added": ADDED_V}}
numeric, thickness, pairs = {}, {}, {}
for name, run in runs.items():
    ln_u, ln_b = groups(**run)
    x = closed_thickness(ln_u, ln_b)
    assert np.max(abs(x - grow(THETA, **run))) < 1e-8
    s_u, s_b = closed_sensitivity(x, ln_u, ln_b)
    temp = run.get("temperature", T_REF)
    part = POTENTIAL / (POTENTIAL + run.get("added", 0.0))
    link = np.array([[-T_REF / temp, 1, 0, 0], [0, 0, part, 1]])
    numeric[name] = numeric_sensitivity(**run)
    pairs[name] = np.column_stack([s_u, s_b])
    assert np.max(abs(numeric[name] - pairs[name] @ link)) < 1e-6
    thickness[name] = x

# isothermal rank, null space, nonzero singular values
base = numeric["base"]
sv_base = singular(base)
assert rank_of(sv_base) == 2
sv_pair = singular(pairs["base"])
assert np.allclose(sv_base[:2], math.sqrt(2) * sv_pair, rtol=1e-4)
null_rows = np.linalg.svd(base)[2][2:]
expected = np.array([[1, 1, 0, 0], [0, 0, 1, -1]]) / math.sqrt(2)
assert np.allclose(null_rows.T @ null_rows, expected.T @ expected, atol=1e-5)
ratio = base[:, 2] / base[:, 1]
assert np.all(np.diff(ratio) < 0)

# further runs raise the rank
two_temps = np.vstack([base, numeric["hot"]])
two_volts = np.vstack([base, numeric["added"]])
all_runs = np.vstack([base, numeric["hot"], numeric["added"]])
sv_temps, sv_volts, sv_all = map(singular, (two_temps, two_volts, all_runs))
assert (rank_of(sv_temps), rank_of(sv_volts), rank_of(sv_all)) == (3, 3, 4)
assert np.linalg.norm(two_temps @ [0, 0, 1, -1]) < 1e-6
assert np.linalg.norm(two_volts @ [1, 1, 0, 0]) < 1e-6

# prefactor proportional to the activation distance
scaled = numeric_sensitivity(power=1)
assert rank_of(singular(scaled)) == 2
assert np.linalg.norm(scaled @ [1, 1, 0, 0]) < 1e-6
assert np.linalg.norm(scaled @ [0, 1, 1, -1]) < 1e-6
assert np.linalg.norm(scaled @ [0, 0, 1, -1]) > 1e-2

# twin parameter set: same isothermal curve, different curves elsewhere
raise_w = 0.2
twin = THETA + np.array([raise_w / KT, raise_w / KT, -math.log(2), math.log(2)])
twin_gap = {n: np.max(abs(grow(twin, **r) - thickness[n])) for n, r in runs.items()}
assert twin_gap["base"] < 1e-8
assert twin_gap["hot"] > 1e-3 and twin_gap["added"] > 1e-3

# covariance of (ln u, ln b) against repeated noisy fits
covariance = NOISE ** 2 * np.linalg.inv(pairs["base"].T @ pairs["base"])
predicted = np.sqrt(np.diag(covariance))
correlation = covariance[0, 1] / (predicted[0] * predicted[1])
rng = np.random.default_rng(7)
copies = 600
data = thickness["base"] + NOISE * rng.standard_normal((copies, TIMES.size))
true_u, true_b = groups()
fit_u, fit_b = np.full((copies, 1), true_u), np.full((copies, 1), true_b)
for _ in range(10):
    x = closed_thickness(fit_u, fit_b)
    s_u, s_b = closed_sensitivity(x, fit_u, fit_b)
    miss = data - x
    uu, ub, bb = [(p * q).sum(1, keepdims=True)
                  for p, q in ((s_u, s_u), (s_u, s_b), (s_b, s_b))]
    ru, rb = [(p * miss).sum(1, keepdims=True) for p in (s_u, s_b)]
    det = uu * bb - ub ** 2
    step_u, step_b = (bb * ru - ub * rb) / det, (uu * rb - ub * ru) / det
    fit_u, fit_b = fit_u + step_u, fit_b + step_b
assert np.max(abs(step_u)) < 1e-4
observed = np.array([fit_u.std(), fit_b.std()])
assert np.allclose(observed, predicted, rtol=0.15)   # sampling and curvature

# curved barrier: formula against direct search for minimum and maximum
test_work = 0.7


def tilted(z):
    return -BARRIER / 2 * math.cos(math.pi * z) - test_work * z


low = minimize_scalar(tilted, bounds=(0, 0.5), method="bounded").fun
high = -minimize_scalar(lambda z: -tilted(z), bounds=(0.5, 1), method="bounded").fun
assert abs(high - low - cosine_barrier(BARRIER, test_work)) < 1e-8
curved = numeric_sensitivity(curved=True)
sv_curved = singular(curved)
assert rank_of(sv_curved) == 3
assert np.linalg.norm(curved @ [0, 0, 1, -1]) < 1e-6
sv_check = singular(numeric_sensitivity(step=4e-3, curved=True))
assert abs(sv_check[2] / sv_curved[2] - 1) < 0.03
curved_spread = spread(curved, 0) * KT
assert curved_spread > 0.5 * BARRIER

# neglected effects for the numbers of the example
x = thickness["base"]
b = math.exp(true_b)
s_u, s_b = pairs["base"].T
work = CHARGE * DISTANCE * POTENTIAL / x
bend = [(cosine_barrier(BARRIER, w) - BARRIER + w) / KT for w in (work[0], work[-1])]
memory = np.exp(b / x - b / START)
memory_fd = (grow(THETA, start=1.001) - grow(THETA, start=0.999)) / 0.002
assert np.allclose(memory, memory_fd, rtol=2e-3, atol=1e-8)
per_kelvin = (s_u * BARRIER / KT - s_b) / T_REF
kelvin_fd = (grow(THETA, temperature=301.0) - grow(THETA, temperature=299.0)) / 2
assert np.allclose(per_kelvin, kelvin_fd, rtol=2e-3)

TUNNEL_BARRIER, ION_VOLUME, PERMITTIVITY = 2.0, 0.023, 9.0   # rough values
kappa = math.sqrt(2 * const.m_e * TUNNEL_BARRIER * const.e) / const.hbar * 1e-9


def tunnel_modes(width):
    """Transmission summed over parallel wave vectors, per nm^2."""
    return (np.exp(-2 * kappa * width) / (2 * math.pi)
            * (kappa / (2 * width) + 1 / (4 * width ** 2)))


direct = quad(lambda k: k / (2 * math.pi)
              * math.exp(-2 * 1.5 * (math.hypot(kappa, k) - kappa)), 0, 40)[0]
assert abs(direct * math.exp(-3 * kappa) / tunnel_modes(1.5) - 1) < 1e-6
supply = {}
for name, run in runs.items():
    kt_joule = const.k * run.get("temperature", T_REF)
    electrons = 2 * kt_joule / const.h * tunnel_modes(thickness[name])
    needed = CHARGE * pairs[name][:, 0] / TIMES / ION_VOLUME
    supply[name] = np.min(electrons / needed)
assert min(supply.values()) > 10
speed = s_u / TIMES
field = POTENTIAL / x                # V/nm
surface = const.epsilon_0 * PERMITTIVITY * field * 1e9 / const.e * 1e-18
transit = 0.01 * surface * ION_VOLUME / (CHARGE * speed)


def show(label, values, unit="", form=".4g"):
    text = "  ".join(format(float(v), form) for v in np.atleast_1d(values))
    print(f"{label}: {text} {unit}".rstrip())


show("ion charge", CHARGE, "e")
show("barrier W", BARRIER, "eV")
show("prefactor u0", PREFACTOR, "nm/s")
show("potential V", POTENTIAL, "V")
show("activation distance a", DISTANCE, "nm")
show("starting thickness", START, "nm")
show("temperatures, reference and second", [T_REF, T_HOT], "K")
show("added potential in third run", ADDED_V, "V")
show("readings per run", TIMES.size)
show("first and last time", [TIMES[0], TIMES[-1]], "s")
show("thickness noise", NOISE, "nm")
show("kT at reference", KT, "eV", ".5f")
show("W/kT", BARRIER / KT)
show("u = u0 exp(-W/kT)", math.exp(true_u), "nm/s")
show("b = q a V/kT", b, "nm")
show("thickness at 10, 1e3, 1e5 s", x[[0, 12, 24]], "nm")
show("dX/dln u at 10, 1e3, 1e5 s", s_u[[0, 12, 24]], "nm")
show("dX/dln b at 10, 1e3, 1e5 s", s_b[[0, 12, 24]], "nm")
show("ratio of the two at these times", (s_b / s_u)[[0, 12, 24]])
show("singular values, one isothermal run", sv_base, "nm", ".3e")
show("singular values of the pair matrix D", sv_pair, "nm")
show("singular values, 300 K and 320 K", sv_temps, "nm", ".3e")
show("singular values, 0 V and 0.2 V added", sv_volts, "nm", ".3e")
show("singular values, all three runs", sv_all, "nm", ".3e")
show("predicted spread of ln u, ln b", predicted)
show("spread in repeated noisy fits", observed)
show("number of noisy fits", copies)
show("correlation of ln u and ln b", correlation, "", ".5f")
show("W shift that hides a tenfold prefactor", KT * math.log(10), "eV")
show("twin set: W, V, a", [BARRIER + raise_w, POTENTIAL / 2, 2 * DISTANCE],
     "(eV, V, nm)")
show("twin set: u0", math.exp(twin[1]), "nm/s")
show("largest twin difference, 300 K", twin_gap["base"], "nm", ".1e")
show("largest twin difference, 320 K", twin_gap["hot"], "nm")
show("largest twin difference, 0.2 V added", twin_gap["added"], "nm")
show("spread of W, two temperatures", spread(two_temps, 0) * KT, "eV")
show("spread of ln V, two potentials", spread(two_volts, 2))
show("spread of W, all three runs", spread(all_runs, 0) * KT, "eV")
show("spread of ln V and ln a, all three runs",
     [spread(all_runs, 2), spread(all_runs, 3)])
show("curved barrier: singular values", sv_curved, "nm", ".3e")
show("curved barrier: linearized spread of W, one run", curved_spread, "eV", ".3g")
show("curvature term at 10 s and 1e5 s", bend, "kT", ".3g")
show("field at start, 10 s, 1e5 s",
     [10 * POTENTIAL / START, 10 * field[0], 10 * field[-1]], "MV/cm")
show("barrier left at start, 10 s, 1e5 s",
     BARRIER - np.array([work[0] * x[0] / START, work[0], work[-1]]), "eV")
show("thickness where barrier vanishes", work[0] * x[0] / BARRIER, "nm")
show("backward/forward hops at 1e5 s", math.exp(-2 * b / x[-1]), "", ".1e")
show("dX/dX0 at 10 s and 1e5 s", memory[[0, -1]], "", ".2e")
show("thickness error per kelvin, 10 s and 1e5 s", per_kelvin[[0, -1]], "nm/K")
show("rough tunnel barrier", TUNNEL_BARRIER, "eV")
show("rough oxide volume per metal ion", ION_VOLUME, "nm^3")
show("rough relative permittivity", PERMITTIVITY)
show("least electron supply/demand, 300 K, 320 K, 0.2 V added",
     list(supply.values()), "", ".2g")
show("ion transit time for 1% space charge, 10 s and 1e5 s",
     transit[[0, -1]], "s", ".2g")
show("jump lengths 2a in film, 10 s and 1e5 s", x[[0, -1]] / (2 * DISTANCE), "", ".2g")
print("every check passed")
```

It prints:

```
ion charge: 3 e
barrier W: 1.6 eV
prefactor u0: 2e+12 nm/s
potential V: 1.5 V
activation distance a: 0.2 nm
starting thickness: 1 nm
temperatures, reference and second: 300  320 K
added potential in third run: 0.2 V
readings per run: 25
first and last time: 10  1e+05 s
thickness noise: 0.02 nm
kT at reference: 0.02585 eV
W/kT: 61.89
u = u0 exp(-W/kT): 2.644e-15 nm/s
b = q a V/kT: 34.81 nm
thickness at 10, 1e3, 1e5 s: 1.24  1.463  1.78 nm
dX/dln u at 10, 1e3, 1e5 s: 0.04128  0.05689  0.08286 nm
dX/dln b at 10, 1e3, 1e5 s: 1.197  1.406  1.697 nm
ratio of the two at these times: 29.01  24.72  20.48
singular values, one isothermal run: 1.011e+01  4.365e-02  1.455e-12  6.219e-13 nm
singular values of the pair matrix D: 7.15  0.03087 nm
singular values, 300 K and 320 K: 1.507e+01  9.052e-02  9.117e-03  2.303e-12 nm
singular values, 0 V and 0.2 V added: 1.476e+01  4.597e-01  6.543e-02  1.745e-12 nm
singular values, all three runs: 1.850e+01  5.459e-01  1.028e-01  9.782e-03 nm
predicted spread of ln u, ln b: 0.6473  0.02719
spread in repeated noisy fits: 0.6644  0.02791
number of noisy fits: 600
correlation of ln u and ln b: -0.99469
W shift that hides a tenfold prefactor: 0.05953 eV
twin set: W, V, a: 1.8  0.75  0.4 (eV, V, nm)
twin set: u0: 4.58e+15 nm/s
largest twin difference, 300 K: 5.2e-14 nm
largest twin difference, 320 K: 0.05647 nm
largest twin difference, 0.2 V added: 0.2244 nm
spread of W, two temperatures: 0.04343 eV
spread of ln V, two potentials: 0.03181
spread of W, all three runs: 0.03982 eV
spread of ln V and ln a, all three runs: 0.03168  0.03321
curved barrier: singular values: 9.176e+00  3.849e-02  1.510e-04  1.650e-12 nm
curved barrier: linearized spread of W, one run: 2.35 eV
curvature term at 10 s and 1e5 s: 2.6  1.26 kT
field at start, 10 s, 1e5 s: 15  12.1  8.429 MV/cm
barrier left at start, 10 s, 1e5 s: 0.7  0.8742  1.094 eV
thickness where barrier vanishes: 0.5625 nm
backward/forward hops at 1e5 s: 1.0e-17
dX/dX0 at 10 s and 1e5 s: 1.19e-03  2.38e-07
thickness error per kelvin, 10 s and 1e5 s: 0.004525  0.01144 nm/K
rough tunnel barrier: 2 eV
rough oxide volume per metal ion: 0.023 nm^3
rough relative permittivity: 9
least electron supply/demand, 300 K, 320 K, 0.2 V added: 1.8e+05  3.9e+03  7.4e+03
ion transit time for 1% space charge, 10 s and 1e5 s: 0.011  39 s
jump lengths 2a in film, 10 s and 1e5 s: 3.1  4.4
every check passed
```
